# Appendix A. Relative bandwidth of a perfect-crystal monochromator

A thick, perfect, non-absorbing crystal set for a symmetric Bragg reflection reflects a σ-polarised plane wave totally within a narrow interval of photon energy. The relative width of this interval is derived here from Maxwell's equations. The wave equation is reduced to one dimension, solved near the Bragg condition for a slab, and taken to the limit of large thickness.

## A.1 Conventions and premises

SI units are used. Fields vary in time as $e^{-i\omega t}$, the photon energy is $E=\hbar\omega$, and the vacuum wavenumber is $k=\omega/c=2\pi/\lambda$. With the elementary charge $q_e$ and the electron mass $m_e$, the classical electron radius is $r_e=q_e^2/(4\pi\varepsilon_0m_ec^2)$.

The crystal fills the region $0<z<L$ and has vacuum on both sides. A plane wave arrives from $z<0$ with wave vector $k(\cos\theta,0,\sin\theta)$, so that $\theta$ is the glancing angle, measured from the surface.

The crystal is described by an effective electron density $n(\mathbf r)$, periodic with a unit cell of volume $V$. Its Fourier series over the reciprocal-lattice vectors $\mathbf G$ defines the structure factors:

$$
n(\mathbf r)=\frac1V\sum_{\mathbf G}F_{\mathbf G}\,e^{i\mathbf G\cdot\mathbf r},\qquad
F_{\mathbf G}=\sum_j\left[f_j^0(|\mathbf G|)+f_j'(E)\right]e^{-i\mathbf G\cdot\mathbf r_j}. \tag{A1}
$$

The second sum runs over the atoms of the same cell, at positions $\mathbf r_j$. The form factor $f_j^0$ is the Fourier transform of the electron density of atom $j$, taken as spherical. The dispersion correction $f_j'$ represents the difference between the response of its bound electrons and that of free ones. Both are counted in electrons.

The premises are the following.

1. **Perfect lattice.** The atoms are at rest on their sites, and the crystal has neither strain nor defects.
2. **No absorption.** The response is linear, local, scalar and non-magnetic, and the $f_j'$ are real. Hence $n$ is real and $F_{-\mathbf G}=F_{\mathbf G}^*$.
3. **Symmetric reflection.** The reflection belongs to the reciprocal-lattice vector $\mathbf H=-(2\pi/d)\,\hat{\mathbf z}$, normal to the surface. This relation defines the spacing $d$, which thereby includes the order of the reflection. We write $F\equiv F_{\mathbf H}$.
4. **A single reflection.** No other reflection is excited, and the Fourier components of $n$ with $\mathbf G$ inclined to the surface normal are omitted.
5. **σ polarisation.** The electric field points along $y$, perpendicular to the plane of incidence.
6. **Weak scattering.** The dimensionless numbers
$$
g_{\mathbf G}=\frac{4r_ed^2F_{\mathbf G}}{\pi V} \tag{A2}
$$
are bounded in magnitude by a number $\gamma\ll1$, and $g\equiv g_{\mathbf H}$ is itself of order $\gamma$. Results are sought to leading order in $\gamma$.
7. **Smooth dispersion.** The quantities $E\,\partial g_{\mathbf G}/\partial E$ are at most of order $\gamma$.

## A.2 Reduction to one dimension

A free electron in a field $\boldsymbol{\mathcal E}$ has a displacement $\mathbf s$ that obeys $-m_e\omega^2\mathbf s=-q_e\boldsymbol{\mathcal E}$. Its dipole moment is therefore $-q_e\mathbf s=-q_e^2\boldsymbol{\mathcal E}/(m_e\omega^2)$. Multiplying by the density and equating the result to the polarisation $\varepsilon_0\chi\boldsymbol{\mathcal E}$ gives the susceptibility

$$
\chi(\mathbf r)=-\frac{q_e^2\,n(\mathbf r)}{\varepsilon_0m_e\omega^2}=-\frac{4\pi r_e\,n(\mathbf r)}{k^2}. \tag{A3}
$$

By the definition of $f_j'$, the same relation holds for bound electrons when $n$ is the effective density (A1).

Eliminating the magnetic field from Maxwell's equations gives

$$
\nabla\times\nabla\times\boldsymbol{\mathcal E}=k^2(1+\chi)\,\boldsymbol{\mathcal E}.
$$

By premises 3 and 4, $\chi$ is a function of $z$ alone, so the $x$ component of the wave vector is conserved. With premise 5 the field is then $\boldsymbol{\mathcal E}=\hat{\mathbf y}\,u(z)\,e^{ikx\cos\theta}$. This field does not vary along its own direction, so its divergence vanishes and the double curl reduces to $-\nabla^2$. Inserting (A3),

$$
\frac{d^2u}{dz^2}+\left[k^2\sin^2\theta-4\pi r_e\,n(z)\right]u=0. \tag{A4}
$$

The factor $k^{-2}$ in the susceptibility has cancelled the factor $k^2$ in the wave equation. Apart from the $f_j'$, energy and angle thus enter through the single combination $k\sin\theta$.

We measure depth and normal wavenumber in units set by the lattice:

$$
\xi=\frac{\pi z}{d},\qquad
Q=\frac{kd\sin\theta}{\pi}=\frac{2d\sin\theta}{\lambda}=\frac{E}{E_B},\qquad
E_B=\frac{\pi\hbar c}{d\sin\theta}. \tag{A5}
$$

Bragg's law, $\lambda=2d\sin\theta$, reads $Q=1$, and $E_B$ is the energy that satisfies it at the angle $\theta$. When (A4) is divided by $(\pi/d)^2$, each Fourier coefficient $4\pi r_eF_{\mathbf G}/V$ becomes the number $g_{\mathbf G}$ of (A2). Since $e^{i\mathbf H\cdot\mathbf r}=e^{-2i\xi}$ and $g_{-\mathbf H}=g^*$,

$$
u''+\left[Q^2-g_0-g\,e^{-2i\xi}-g^*e^{2i\xi}-\cdots\right]u=0. \tag{A6}
$$

Primes on field amplitudes denote derivatives with respect to $\xi$. The real number $g_0$ belongs to $\mathbf G=0$, and the dots stand for the remaining Fourier components along the normal.

## A.3 Coupled-wave equations

Consider the neighbourhood of the Bragg condition in which $Q-1$ is of order $\gamma$. For $\gamma\to0$ the solutions of (A6) are $e^{i\xi}$ and $e^{-i\xi}$, a wave travelling into the crystal and a wave travelling out of it. For small $\gamma$ we therefore write

$$
u=A(\xi)\,e^{i\xi}+B(\xi)\,e^{-i\xi} \tag{A7}
$$

with slowly varying envelopes $A$ and $B$. The term $g\,e^{-2i\xi}$ in (A6) converts the first wave into the second, and $g^*e^{2i\xi}$ converts the second into the first. Collecting the coefficients of $e^{i\xi}$ and of $e^{-i\xi}$ gives

$$
\begin{aligned}
A''+2iA'+wA-g^*B&=0,\\
B''-2iB'+wB-gA&=0,
\end{aligned}
\qquad w=Q^2-1-g_0. \tag{A8}
$$

The substitution also produces harmonics $e^{i\nu\xi}$ with $\nu\ne\pm1$. Each is driven by a term of order $\gamma$, and its own amplitude is multiplied in (A6) by $Q^2-\nu^2\simeq1-\nu^2$, which stays finite as $\gamma\to0$. That amplitude is therefore of order $\gamma$, and it acts back on $A$ and $B$ at order $\gamma^2$.

The detuning $w$ and the coupling $g$ are both of order $\gamma$. For slowly varying solutions, (A8) then makes $A'$ and $B'$ of order $\gamma$, and $A''$ and $B''$ of order $\gamma^2$. By premise 6 we drop the second derivatives together with the extra harmonics, which leaves

$$
\frac{d}{d\xi}\begin{pmatrix}A\\B\end{pmatrix}=M\begin{pmatrix}A\\B\end{pmatrix},\qquad
M=\frac i2\begin{pmatrix}w&-g^*\\ g&-w\end{pmatrix}. \tag{A9}
$$

The energy flux along $z$ is proportional to $\operatorname{Im}(u^*u')$, which equals $|A|^2-|B|^2$ to leading order. From (A9),

$$
\frac{d}{d\xi}\left(|A|^2-|B|^2\right)=\operatorname{Re}\left(-ig^*A^*B\right)-\operatorname{Re}\left(igAB^*\right)=0,
$$

because the two brackets are complex conjugates. The coupled equations thus conserve the flux, as premise 2 requires.

Direct multiplication shows that $M^2$ is a multiple of the unit matrix $\mathbb 1$:

$$
M^2=\kappa^2\,\mathbb 1,\qquad
\kappa=\frac{|g|}{2}\sqrt{1-\eta^2},\qquad
\eta=\frac{w}{|g|}=\frac{Q^2-1-g_0}{|g|}. \tag{A10}
$$

Since $M$ is traceless, its eigenvalues are $\pm\kappa$. They are real for $|\eta|<1$, where the envelopes grow or decay with depth, and imaginary for $|\eta|>1$, where the envelopes oscillate. Summing the even and odd powers of the exponential series separately gives the solution of (A9):

$$
\begin{pmatrix}A(\xi)\\B(\xi)\end{pmatrix}
=\left[\cosh(\kappa\xi)\,\mathbb 1+\frac{\sinh(\kappa\xi)}{\kappa}\,M\right]
\begin{pmatrix}A(0)\\B(0)\end{pmatrix}. \tag{A11}
$$

## A.4 The range of total reflection

The tangential electric and magnetic fields are continuous at each surface, which for σ polarisation means that $u$ and $u'$ are continuous. In front of the crystal $u=e^{iQ\xi}+\rho\,e^{-iQ\xi}$, where $\rho$ is the amplitude reflection coefficient. To leading order $Q=1$ and the derivatives of the envelopes drop out of $u'$, so the conditions at $\xi=0$ are

$$
1+\rho=A(0)+B(0),\qquad 1-\rho=A(0)-B(0).
$$

Hence $A(0)=1$ and $B(0)=\rho$. Behind the rear surface, at $\xi_L=\pi L/d$, there is a transmitted wave and no incoming one. There $u'=iQu$, which to the same order gives $B(\xi_L)=0$. The second row of (A11) turns this condition into

$$
\rho\cosh(\kappa\xi_L)+\frac{i}{2\kappa}\,(g-w\rho)\sinh(\kappa\xi_L)=0,
$$

with the solution

$$
\rho=\frac{g\sinh(\kappa\xi_L)}{w\sinh(\kappa\xi_L)+2i\kappa\cosh(\kappa\xi_L)}. \tag{A12}
$$

We define the extinction length

$$
\Lambda=\frac{2d}{\pi|g|}=\frac{V}{2r_ed\,|F|}, \tag{A13}
$$

so that $\kappa\xi_L=(L/\Lambda)\sqrt{1-\eta^2}$. The reflectance $R=|\rho|^2$ now follows in two cases.

**Inside the interval $|\eta|\le1$.** Here $\kappa$ is real. With $\cosh^2=1+\sinh^2$ and $w^2+4\kappa^2=|g|^2$, the squared modulus of the denominator of (A12) is $|g|^2\sinh^2(\kappa\xi_L)+4\kappa^2$. Therefore

$$
R=\frac{\sinh^2(\kappa\xi_L)}{\sinh^2(\kappa\xi_L)+1-\eta^2}. \tag{A14}
$$

Because $\sinh x\ge x$ for $x\ge0$, we have $\sinh^2(\kappa\xi_L)\ge(L/\Lambda)^2(1-\eta^2)$, and so

$$
1-R\le\frac{1}{1+(L/\Lambda)^2}. \tag{A15}
$$

Equality is reached in the limit $|\eta|\to1$. The reflectance thus tends to unity uniformly over the whole interval as $L/\Lambda\to\infty$. A *thick* crystal is one with $L\gg\Lambda$.

**Outside the interval, $|\eta|>1$.** Here $\kappa\xi_L=i\varphi$ with the real phase $\varphi=(L/\Lambda)\sqrt{\eta^2-1}$, and (A12) gives

$$
R=\frac{\sin^2\varphi}{\sin^2\varphi+\eta^2-1}\le\frac1{\eta^2}<1. \tag{A16}
$$

The bound holds because the fraction increases with $\sin^2\varphi$, which cannot exceed 1. No thickness makes the reflection total at such a detuning.

Together, (A15) and (A16) establish that the range of total reflection of a thick crystal is $-1\le\eta\le1$. In its interior the limit $L\to\infty$ of (A12) is

$$
\rho=\frac{g}{w+2i\kappa}=\frac{g}{|g|}\left(\eta-i\sqrt{1-\eta^2}\right). \tag{A17}
$$

The vector $(1,\rho)$ is then the eigenvector of $M$ with eigenvalue $-\kappa$, so both envelopes decay as $e^{-\kappa\xi}$. At $\eta=0$ this factor is $e^{-z/\Lambda}$, which identifies $\Lambda$ as the $1/e$ depth of the field amplitude at the centre of the reflection.

## A.5 The bandwidth

By (A10), the edges $\eta=\pm1$ lie at

$$
Q_\pm^2=1+g_0\pm|g|. \tag{A18}
$$

They differ from $Q=1$ by amounts of order $\gamma$. By premise 7, $g_0$ and $g$ change over such an interval by amounts of order $\gamma^2$, so both may be evaluated at $E_B$.

At a fixed angle the photon energy is $E=E_BQ$. The range of total reflection therefore has the width $\Delta E=E_B(Q_+-Q_-)$ and the centre $E_c=E_BQ_c$, where $Q_c=(Q_++Q_-)/2$. Expanding the square roots of (A18),

$$
E_c=E_B\left[1+\frac{g_0}{2}+O(\gamma^2)\right]. \tag{A19}
$$

The mean electron density thus displaces the centre from the Bragg energy; this is the refraction shift. For the width we use $Q_+^2-Q_-^2=2Q_c(Q_+-Q_-)=2|g|$, which gives

$$
\frac{\Delta E}{E_c}=\frac{Q_+-Q_-}{Q_c}=\frac{|g|}{Q_c^2}=|g|\left[1+O(\gamma)\right].
$$

Inserting (A2) and writing $E$ for the central energy, we obtain, for $L\gg\Lambda$, under premises 1 to 7 and to leading order in $\gamma$,

$$
\boxed{\;\frac{\Delta E}{E}=\frac{4\,r_e\,d^2\,|F|}{\pi V}\;} \tag{A20}
$$

The monochromator is tuned by changing $\theta$, and with it $E_B$. In this operation $r_e$, $d$ and $V$ stay fixed. The form factors $f_j^0$ stay fixed as well, because they are evaluated at $|\mathbf H|=2\pi/d$, whatever the energy at which the reflection is excited. The sole energy dependence left in (A20) is that of the dispersion corrections. For a crystal of one atomic species the atomic factor can be taken out of the sum (A1), and

$$
\frac{\Delta E}{E}=\left(\frac{\Delta E}{E}\right)_{f'=0}\left|1+\frac{f'(E)}{f^0(2\pi/d)}\right|. \tag{A21}
$$

Combining (A13) with (A20) gives the equivalent form $\Delta E/E=2d/(\pi\Lambda)$. The relative bandwidth is $2/\pi$ times the reciprocal of the number $\Lambda/d$ of spacings within one extinction length, and at fixed $F$ that number is the same at every energy.

## A.6 Angular width and half-maximum width

At a fixed wavelength, let $\theta_B$ be the angle that satisfies Bragg's law, so that $Q=\sin\theta/\sin\theta_B$. A small rotation $\delta\theta$ away from $\theta_B$ changes $Q$ by $\cot\theta_B\,\delta\theta-\tfrac12\delta\theta^2+\cdots$. Across the reflection $\delta\theta$ is of order $\gamma\tan\theta_B$, so the linear term dominates provided that $\gamma\tan^2\theta_B\ll1$. Under this additional condition the interval $Q_+-Q_-\simeq|g|$ corresponds to the angular width

$$
\Delta\theta=|g|\tan\theta_B=\frac{2r_e\lambda^2|F|}{\pi V\sin2\theta_B}, \tag{A22}
$$

where $d=\lambda/(2\sin\theta_B)$ has been used. This is the Darwin width. Unlike $\Delta E/E$, it depends on energy at fixed $F$, through $\tan\theta_B$.

The width at half maximum requires the reflectance outside the total-reflection range. For a semi-infinite crystal we replace the rear boundary condition by the requirement that the field be a single eigenvector of $M$ carrying energy inward. For an eigenvector the ratio $X=B/A$ is constant, and equating $A'/A$ with $B'/B$ in (A9) gives

$$
g^*X^2-2wX+g=0,\qquad X=\frac{g}{|g|}\left(\eta\pm\sqrt{\eta^2-1}\right).
$$

The flux $|A|^2(1-|X|^2)$ is positive for the root with $|X|<1$. Since $\rho=X$,

$$
R=\left(|\eta|-\sqrt{\eta^2-1}\right)^2,\qquad|\eta|>1. \tag{A23}
$$

Solving for the detuning gives $|\eta|=(R^{1/2}+R^{-1/2})/2$, which equals $3/(2\sqrt2)$ at $R=1/2$. As $\eta$ is linear in $E$ to leading order, the full width at half maximum is $3/(2\sqrt2)$ times $\Delta E$, and its relative value, like (A20), is independent of energy at fixed $F$.

## A.7 Numerical illustration: a model of Si 111 at 8 keV

Take a model silicon crystal with the diamond structure and $Z=$ 14 electrons per atom. It has an assumed cubic lattice constant $a=$ 5.4 Å and an assumed form factor $f^0=$ 10.5 at the 111 reflection, and we first set $f'=0$. All the numbers below belong to this model.

The cubic cell has $V=a^3$, and the 111 reflection has $d=a/\sqrt3$. In units of $a$, four atoms lie at $(0,0,0)$, $(0,\tfrac12,\tfrac12)$, $(\tfrac12,0,\tfrac12)$ and $(\tfrac12,\tfrac12,0)$, and each has the phase factor 1 in (A1). The other four are displaced from these by $(\tfrac14,\tfrac14,\tfrac14)$, and each has the phase factor $e^{-3\pi i/2}=i$. Hence

$$
F=4(1+i)f^0,\qquad|F|=4\sqrt2\,f^0,\qquad F_0=8Z,
$$

and (A20) becomes

$$
\frac{\Delta E}{E}=\frac{16\sqrt2}{3\pi}\,\frac{r_ef^0}{a}. \tag{A24}
$$

With $r_e=$ 2.818 × 10⁻⁵ Å and the crystal set so that $E_B=$ 8 keV, the formulas give the following values.

| Quantity | Expression | Model value |
|---|---|---|
| Wavelength | $2\pi\hbar c/E_B$ | 1.550 Å |
| Spacing | $a/\sqrt3$ | 3.12 Å |
| Cell volume | $a^3$ | 157 Å³ |
| Structure factor | $4\sqrt2\,f^0$ | 59.4 |
| Bragg angle | $\arcsin(\lambda/2d)$ | 14.4° |
| Mean-density parameter $g_0$ | (A2) | 2.48 × 10⁻⁴ |
| **Relative bandwidth** $\Delta E/E$ | (A20) | **1.32 × 10⁻⁴** |
| Bandwidth $\Delta E$ | $\lvert g\rvert E_B$ | 1.05 eV |
| Full width at half maximum | $3\Delta E/(2\sqrt2)$ | 1.12 eV |
| Refraction shift $E_c-E_B$ | (A19) | 0.992 eV |
| Darwin width $\Delta\theta$ | (A22) | 33.8 µrad |
| Extinction length $\Lambda$ | (A13) | 1.51 µm |

With $f'=0$ the density is non-negative, so $|F_{\mathbf G}|\le F_0$ and $g_0$ serves as the bound $\gamma$. Its value and the ratio $|g|/g_0=$ 0.53 satisfy premise 6. For a thickness $L=$ 1 mm, (A15) limits $1-R$ to 2.3 × 10⁻⁶ over the whole range of total reflection.

The passage from (A6) to (A9) can be tested on these numbers. At the edges $\kappa=0$, and there is a solution with constant envelopes, which in (A6) corresponds to a series $u=\sum c_\nu e^{i\nu\xi}$ over odd $\nu$. Retaining $g_0$, $g$ and $g^*$ in (A6) gives the eigenvalue problem

$$
(\nu^2+g_0)\,c_\nu+g\,c_{\nu+2}+g^*c_{\nu-2}=Q^2c_\nu .
$$

With the eight harmonics $|\nu|\le7$, its two lowest eigenvalues yield $(Q_+-Q_-)/Q_c=$ 1.3152 × 10⁻⁴, against 1.3155 × 10⁻⁴ from (A20). The relative difference, 2.5 × 10⁻⁴, is of order $\gamma$, as derived in Section A.5.

An assumed dispersion correction $f'=$ 0.25 would raise the bandwidth by 2.4 % according to (A21). With $f'=0$, retuning the same crystal to 16 keV lowers the Bragg angle to 7.14°, narrows the Darwin width to 16.5 µrad and widens $\Delta E$ to 2.10 eV, while $\Delta E/E$ remains 1.32 × 10⁻⁴.